# Peierls Phases and the Lowest Magnetic Subband of a Square Lattice: a program that tests the result

```python
"""
Result under test: on a square lattice with hopping -t and alpha = 1/50 flux
quantum h/e per cell, the lowest magnetic subband lies above the band bottom by
    t*(b - b**2/8 + b**3/192 + ...),   b = 2*pi*alpha,
while the continuum Landau estimate is hbar*omega_c/2 = b*t.
Symbols: q = 1/alpha, a = lattice spacing, B = field, m = effective mass,
kx, ky = wave numbers times a. Lattice energies are in units of t.
Example: 3 nm simulation mesh for a silicon (001) inversion layer.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigvalsh

mp.mp.dps = 80
q_main = 50
b = 2 * np.pi / q_main
meV = 1e-3 * sc.e

# Inputs: mesh spacing is chosen; the silicon mass is a rough typical value.
a = 3e-9
mass = 0.19 * sc.m_e
t = sc.hbar**2 / (2 * mass * a**2)
B = sc.h / (q_main * sc.e * a**2)


def harper_levels(q, kx=0.0, ky=0.0):
    """Energies of the q-site magnetic cell, in units of t."""
    site = np.arange(q)
    H = np.diag(-2 * np.cos(2 * np.pi * site / q + ky)).astype(complex)
    H -= np.eye(q, k=1) + np.eye(q, k=-1)
    H[0, -1] -= np.exp(-1j * q * kx)
    H[-1, 0] -= np.exp(1j * q * kx)
    return np.linalg.eigvalsh(H)


def landau_gauge(x, y):
    return np.array([0.0, B * x])


def symmetric_gauge(x, y):
    return np.array([-B * y / 2, B * x / 2])


def link_phase(start, end, gauge):
    """Peierls phase of an electron hop; midpoint rule is exact for linear A."""
    start, end = np.array(start) * a, np.array(end) * a
    middle = (start + end) / 2
    return -sc.e / sc.hbar * np.dot(gauge(*middle), end - start)


def flake(n, gauge):
    """Open n by n lattice with Peierls phases, in units of t."""
    H = np.zeros((n * n, n * n), complex)
    shift = (n - 1) / 2
    for i in range(n):
        for j in range(n):
            for di, dj in ((1, 0), (0, 1)):
                if i + di < n and j + dj < n:
                    r0 = (i - shift, j - shift)
                    r1 = (i + di - shift, j + dj - shift)
                    s0, s1 = i * n + j, (i + di) * n + j + dj
                    H[s1, s0] = -np.exp(1j * link_phase(r0, r1, gauge))
                    H[s0, s1] = np.conj(H[s1, s0])
    return H


# Flux through one cell from the four link phases, in both gauges.
corners = [(3, 5), (4, 5), (4, 6), (3, 6), (3, 5)]
for gauge in (landau_gauge, symmetric_gauge):
    loop = sum(link_phase(corners[i], corners[i + 1], gauge) for i in range(4))
    assert abs(loop + b) < 1e-10

# Gauge invariance of a complete spectrum.
spectrum_landau = eigvalsh(flake(12, landau_gauge))
spectrum_symmetric = eigvalsh(flake(12, symmetric_gauge))
gauge_difference = np.max(np.abs(spectrum_landau - spectrum_symmetric))
assert gauge_difference < 1e-11

# Lowest subband from the magnetic cell and from a real-space flake.
levels = harper_levels(q_main)
lowest = levels[0] + 4
spacing = levels[1] - levels[0]
flake_size = 37
flake_lowest = eigvalsh(flake(flake_size, symmetric_gauge),
                        subset_by_index=[0, 0])[0] + 4
assert abs(flake_lowest - lowest) < 1e-7
scan = [harper_levels(q_main, kx, ky)[0]
        for kx in np.linspace(0, np.pi / q_main, 4)
        for ky in np.linspace(0, np.pi / q_main, 4)]
assert np.ptp(scan) < 1e-12


# Effective mass from the numerical curvature of the zero-field band.
def band(k):
    return -2 * t * (np.cos(k * a) + 1)


dk = 1e-3 / a
curvature = (band(dk) - 2 * band(0) + band(-dk)) / dk**2
mass_from_band = sc.hbar**2 / curvature
assert abs(mass_from_band / mass - 1) < 1e-6
continuum_J = sc.hbar * sc.e * B / (2 * mass_from_band)
assert abs(continuum_J / t - b) < 1e-6

# Series coefficients extracted from the spectrum at weak flux.
b_weak = 2 * np.pi / 400
weak = harper_levels(400) + 4
for n in range(3):
    quadratic = (weak[n] - (2 * n + 1) * b_weak) / b_weak**2
    assert abs(quadratic + (2 * n * n + 2 * n + 1) / 8) < 0.01
cubic = (weak[0] - b_weak + b_weak**2 / 8) / b_weak**3
assert abs(cubic * 192 - 1) < 0.05
series = b - b**2 / 8 + b**3 / 192
assert abs(series - lowest) < b**4 / 100

# Separate origins of the cubic coefficient, from oscillator matrices (b = 1).
lower = np.diag(np.sqrt(np.arange(1, 16)), 1).astype(complex)
X = (lower + lower.conj().T) / np.sqrt(2)
Y = (lower - lower.conj().T) / (1j * np.sqrt(2))
power = np.linalg.matrix_power
quartic = -(power(X, 4) + power(Y, 4)) / 12
sextic = (power(X, 6) + power(Y, 6)) / 360
second_order = -sum(abs(quartic[n, 0])**2 / (2 * n) for n in range(1, 10))
assert abs(quartic[0, 0].real + 1 / 8) < 1e-12
assert abs(sextic[0, 0].real - 1 / 96) < 1e-12
assert abs(second_order + 1 / 192) < 1e-12


def trace_and_slope(energy, q):
    """Transfer-matrix trace at cos(q*ky) = 0, and its energy derivative."""
    ky = mp.pi / (2 * q)
    M, dM = mp.eye(2), mp.zeros(2)
    dT = mp.matrix([[-1, 0], [0, 0]])
    for site in range(q):
        v = -energy - 2 * mp.cos(2 * mp.pi * site / q + ky)
        T = mp.matrix([[v, -1], [1, 0]])
        dM = dT * M + T * dM
        M = T * M
    return M[0, 0] + M[1, 1], dM[0, 0] + dM[1, 1]


def subband_edge(q, target):
    """Lowest root of trace = target, by Newton steps at high precision."""
    k = 0.0 if target == 4 else np.pi / q
    energy = mp.mpf(float(harper_levels(q, k, k)[0]))
    for _ in range(9):
        value, slope = trace_and_slope(energy, q)
        energy -= (value - target) / slope
    assert abs(trace_and_slope(energy, q)[0] - target) < mp.mpf(10)**-20
    return energy


def subband_width(q):
    return subband_edge(q, -4) - subband_edge(q, 4)


# Trace relation and width against direct diagonalization at larger flux.
for kx, ky in ((0.11, 0.29), (0.37, 0.05), (0.2, 0.41)):
    for energy in harper_levels(7, kx, ky):
        trace = float(trace_and_slope(mp.mpf(float(energy)), 7)[0])
        assert abs(trace - 2 * np.cos(7 * kx) - 2 * np.cos(7 * ky)) < 1e-8
grid = np.linspace(0, np.pi / 7, 15)
width_scan = np.ptp([harper_levels(7, kx, ky)[0] for kx in grid for ky in grid])
width_7 = float(subband_width(7))
assert abs(width_7 / width_scan - 1) < 1e-8

# Tunnelling exponent against the computed decay of the width.
width = subband_width(q_main)
width_60 = subband_width(60)
action = quad(lambda x: np.arccosh(2 - np.cos(x)), 0, 2 * np.pi)[0]
decay_computed = float(mp.log(width / width_60)) / 10
decay_action = action / (2 * np.pi)
# The action gives only the leading exponent; a power of q is left out.
assert abs(decay_computed / decay_action - 1) < 0.02

# Mesh refinement at fixed field and mass: a/2 means 4*t and flux 1/200.
continuum = continuum_J / meV
lattice = lowest * t / meV
fine = 4 * (harper_levels(4 * q_main)[0] + 4) * t / meV
error_coarse, error_fine = continuum - lattice, continuum - fine
assert abs(error_coarse / error_fine - 4) < 0.05

# Sizes of neglected effects; material inputs here are rough typical values.
length = np.sqrt(sc.hbar / (sc.e * B))
mobility = 1.0
g_factor = 2.0
nonparabolicity, confinement_kinetic = 0.5, 0.020
permittivity = (11.7 + 3.9) / 2
heavy_mass = 0.92
zeeman = g_factor * sc.physical_constants['Bohr magneton'][0] * B / meV
broadening = sc.hbar * sc.e / (mass * mobility) / meV
mass_change = 2 * nonparabolicity * confinement_kinetic
coulomb = sc.e**2 / (4 * np.pi * sc.epsilon_0 * permittivity * length) / meV
raised = sc.hbar * sc.e * B / (2 * np.sqrt(0.19 * heavy_mass) * sc.m_e) / meV
cell = sc.physical_constants['lattice parameter of silicon'][0] / np.sqrt(2)
crystal_field = sc.h / (q_main * sc.e * cell**2)

print(f"flux per cell: {1/q_main:.3f} h/e; b = {b:.6f}")
print(f"mesh spacing a: {a*1e9:.1f} nm")
print(f"rough silicon in-plane mass: {mass/sc.m_e:.2f} m_e")
print(f"hopping t: {t/meV:.3f} meV")
print(f"magnetic field B: {B:.3f} T")
print(f"magnetic length: {length*1e9:.3f} nm = {length/a:.3f} a")
print(f"field for same flux in Si surface cell: {crystal_field:.0f} T")
print(f"side of Si surface cell: {cell*1e9:.4f} nm")
print(f"continuum estimate above bottom: {b:.6f} t = {continuum:.4f} meV")
print(f"lattice subband above bottom: {lowest:.6f} t = {lattice:.4f} meV")
print(f"lattice subband energy itself: {levels[0]:.6f} t")
print(f"flake of {flake_size} x {flake_size} sites: {flake_lowest:.6f} t")
print(f"flake minus magnetic cell: {flake_lowest-lowest:.1e} t")
print(f"largest gauge difference, 12 x 12: {gauge_difference:.1e} t")
print(f"quadratic term -b^2/8: {-b**2/8:.7f} t")
print(f"cubic term b^3/192: {b**3/192:.7f} t")
print(f"three-term series: {series:.7f} t")
print(f"series minus lattice value: {series-lowest:.1e} t")
print(f"continuum minus lattice: {b-lowest:.6f} t = {error_coarse:.4f} meV")
print(f"continuum excess over lattice: {100*(b/lowest-1):.2f} percent")
print(f"lattice deficit from continuum: {100*(1-lowest/b):.2f} percent")
print(f"first level spacing, lattice: {spacing:.6f} t")
print(f"first level spacing, continuum: {2*b:.6f} t")
print(f"spacing deficit: {100*(1-spacing/(2*b)):.2f} percent")
print(f"lowest subband width: {mp.nstr(width, 4)} t")
print(f"width at flux 1/7, for contrast: {width_7:.4e} t")
print(f"tunnelling action S: {action:.5f}")
print(f"exponent S/b at flux 1/50: {action/b:.2f}")
print(f"decay of ln(width) per unit q, computed: {decay_computed:.4f}")
print(f"decay of ln(width) per unit q, action: {decay_action:.4f}")
print(f"lowest level on {a*5e8:.1f} nm mesh: {fine:.4f} meV")
print(f"error on that finer mesh: {error_fine:.4f} meV")
print(f"error ratio, coarse to fine mesh: {error_coarse/error_fine:.3f}")
print(f"states per spin and valley: {sc.e*B/sc.h*1e-4:.3e} cm^-2")
print(f"Landau spacing, continuum: {2*continuum:.3f} meV")
print(f"Zeeman splitting (g = {g_factor:.0f}): {zeeman:.2f} meV")
print(f"thermal energy at 4.2 K: {sc.k*4.2/meV:.3f} meV")
print(f"thermal energy at 300 K: {sc.k*300/meV:.2f} meV")
print(f"rough mobility: {mobility*1e4:.0f} cm2/Vs")
print(f"zero-field scattering scale hbar/tau: {broadening:.2f} meV")
print(f"rough nonparabolicity: {nonparabolicity:.1f} 1/eV")
print(f"rough confinement kinetic energy: {confinement_kinetic*1e3:.0f} meV")
print(f"nonparabolic mass change: {100*mass_change:.1f} percent")
print(f"its level shift: {-continuum*mass_change/(1+mass_change):.3f} meV")
print(f"rough heavy mass of raised valleys: {heavy_mass:.2f} m_e")
print(f"zero-point energy in raised valleys: {raised:.2f} meV")
print(f"rough mean permittivity at Si/oxide: {permittivity:.1f}")
print(f"Coulomb energy at magnetic length: {coulomb:.1f} meV")
print("PASS")
```

It prints:

```
flux per cell: 0.020 h/e; b = 0.125664
mesh spacing a: 3.0 nm
rough silicon in-plane mass: 0.19 m_e
hopping t: 22.281 meV
magnetic field B: 9.190 T
magnetic length: 8.463 nm = 2.821 a
field for same flux in Si surface cell: 561 T
side of Si surface cell: 0.3840 nm
continuum estimate above bottom: 0.125664 t = 2.7999 meV
lattice subband above bottom: 0.123700 t = 2.7561 meV
lattice subband energy itself: -3.876300 t
flake of 37 x 37 sites: 0.123700 t
flake minus magnetic cell: 6.1e-11 t
largest gauge difference, 12 x 12: 1.1e-14 t
quadratic term -b^2/8: -0.0019739 t
cubic term b^3/192: 0.0000103 t
three-term series: 0.1237001 t
series minus lattice value: 3.3e-07 t
continuum minus lattice: 0.001964 t = 0.0438 meV
continuum excess over lattice: 1.59 percent
lattice deficit from continuum: 1.56 percent
first level spacing, lattice: 0.243512 t
first level spacing, continuum: 0.251327 t
spacing deficit: 3.11 percent
lowest subband width: 4.18e-25 t
width at flux 1/7, for contrast: 5.7245e-03 t
tunnelling action S: 7.32772
exponent S/b at flux 1/50: 58.31
decay of ln(width) per unit q, computed: 1.1749
decay of ln(width) per unit q, action: 1.1662
lowest level on 1.5 nm mesh: 2.7889 meV
error on that finer mesh: 0.0110 meV
error ratio, coarse to fine mesh: 3.985
states per spin and valley: 2.222e+11 cm^-2
Landau spacing, continuum: 5.600 meV
Zeeman splitting (g = 2): 1.06 meV
thermal energy at 4.2 K: 0.362 meV
thermal energy at 300 K: 25.85 meV
rough mobility: 10000 cm2/Vs
zero-field scattering scale hbar/tau: 0.61 meV
rough nonparabolicity: 0.5 1/eV
rough confinement kinetic energy: 20 meV
nonparabolic mass change: 2.0 percent
its level shift: -0.055 meV
rough heavy mass of raised valleys: 0.92 m_e
zero-point energy in raised valleys: 1.27 meV
rough mean permittivity at Si/oxide: 7.8
Coulomb energy at magnetic length: 21.8 meV
PASS
```
